# From K to K′ and back: symmetry of the electron–phonon matrix element

## The rules

For Bloch states $\psi_{n\mathbf k}$ and a phonon $(\mathbf q,\nu)$, define

$$g_{mn,\nu}(\mathbf k,\mathbf q)=\langle\psi_{m,\mathbf k+\mathbf q}|\Delta_{\mathbf q\nu}H|\psi_{n\mathbf k}\rangle,\qquad \Delta_{\mathbf q\nu}H=\sum_{\mathbf r,\alpha}\frac{\partial H}{\partial u_{\mathbf r\alpha}}\,\ell_{\mathbf r\nu}\,e_{\mathbf r\alpha,\nu}(\mathbf q)\,e^{i\mathbf q\cdot\mathbf r}.$$

Here $\mathbf r$ runs over atomic positions, $\ell_{\mathbf r\nu}=\sqrt{\hbar/2M_{\mathbf r}\Omega_\nu}$ with $\Omega_\nu$ equal at $\pm\mathbf q$, and $e(-\mathbf q)=e(\mathbf q)^*$. We drop $\nu$ below.

**Predict:** what is $(\Delta_{\mathbf q}H)^\dagger$?

Each $\partial H/\partial u$ is Hermitian, so the dagger conjugates only the coefficients and gives $\Delta_{-\mathbf q}H$. Therefore

$$g_{mn}(\mathbf k,\mathbf q)^*=g_{nm}(\mathbf k+\mathbf q,-\mathbf q).\tag{1}$$

For spinless electrons with time reversal, $H$ and $\partial H/\partial u$ are real in a basis of real orbitals. In the gauge $\psi_{-\mathbf k}=\psi_{\mathbf k}^*$, conjugating every factor gives

$$g_{mn}(-\mathbf k,-\mathbf q)=g_{mn}(\mathbf k,\mathbf q)^*.\tag{2}$$

Conjugating (2) and applying (1) at $(-\mathbf k,-\mathbf q)$ gives

$$g_{mn}(\mathbf k,\mathbf q)=g_{nm}(-\mathbf k-\mathbf q,\mathbf q).\tag{3}$$

**Predict:** set $\mathbf k=\mathbf K$ and $\mathbf q=\mathbf K'-\mathbf K$, with $\mathbf K'=-\mathbf K$. Is the band matrix $g_{mn}$ Hermitian or symmetric?

Since $\mathbf q=-2\mathbf K$, we have $-\mathbf k-\mathbf q=\mathbf K$. Rule (3) becomes $g_{mn}(\mathbf K,\mathbf q)=g_{nm}(\mathbf K,\mathbf q)$: the matrix is symmetric, without a conjugate.

## Six sites that contain both valleys

Take a model of monolayer hBN with one real orbital per atom. The bonds from B to N have length $d$ and directions

$$\hat{\boldsymbol\delta}_j=\left(\sin\tfrac{2\pi j}{3},\ \cos\tfrac{2\pi j}{3}\right),\qquad j=0,1,2.$$

With the origin on a B atom and $\mathbf K=(4\pi/3\sqrt3d,\,0)$, the phase $e^{i\mathbf K\cdot\mathbf r}$ takes the values $1,\omega,\omega^2$, where $\omega=e^{2\pi i/3}$. Three cells with periodic boundaries therefore hold $\mathbf K$ and $-\mathbf K$. Label the atoms $B_s$ and $N_p$ by their phases $\omega^s$ and $\omega^p$. Each $B_s$ is bonded once to each $N_p$, along $j=p-s$ modulo 3.

Put B at energy $+D/2$ and N at $-D/2$, with $D>0$ and hopping $t$ on every bond.

**Predict:** how much B and N mixing is there at $\mathbf K$?

None, because $1+\omega+\omega^2=0$ cancels the hopping. The upper state $c$ has amplitudes $\omega^s/\sqrt3$ on B, and the lower state $v$ has $\omega^p/\sqrt3$ on N. Their conjugates are the states at $-\mathbf K$.

## Switching on one phonon

Hold B fixed and let each N atom vibrate in the plane on its own isotropic spring. The two in-plane modes are degenerate, so a circular polarization is allowed:

$$\mathbf e(\mathbf q)=\frac{e^{i\theta}}{\sqrt2}(i,1),\qquad \mathbf e(-\mathbf q)=\mathbf e(\mathbf q)^*.$$

Let the hopping depend on bond length with slope $\gamma=dt/dd$. To first order, a displacement $\mathbf u$ of N lengthens a bond by $\hat{\boldsymbol\delta}_j\cdot\mathbf u$. Here $\hat{\boldsymbol\delta}_j\cdot\mathbf e=e^{i\theta}\omega^j/\sqrt2$ and $e^{i\mathbf q\cdot\mathbf r}=\omega^{-2p}=\omega^p$, so

$$(\Delta_{\mathbf q}H)_{N_p,B_s}=(\Delta_{\mathbf q}H)_{B_s,N_p}=\frac{\gamma\ell}{\sqrt2}\,e^{i\theta}\,\omega^{-(p+s)}.$$

**Predict:** what happens to these phases between $\psi_{\mathbf K}$ and $\psi_{-\mathbf K}$?

The bra and ket supply $\omega^{p+s}/3$, so all nine terms add in phase:

$$g_{vc}(\mathbf K,\mathbf q)=g_{cv}(\mathbf K,\mathbf q)=\frac{3}{\sqrt2}\,\gamma\ell\,e^{i\theta},\qquad g_{cc}=g_{vv}=0.$$

## Numbers

Use an N mass of 14.007 amu and these assumed parameters: $\hbar\Omega=$ 150 meV, $\gamma=$ 4 eV/Å and $\theta=$ 0.6 rad. Then $\ell=$ 0.0315 Å and $|g_{vc}|=$ 268 meV.

| Element from the six-site matrix | Real part (meV) | Imaginary part (meV) |
|---|---:|---:|
| $g_{vc}(\mathbf K,\mathbf q)$ | 221 | 151 |
| $g_{cv}(\mathbf K,\mathbf q)$ | 221 | 151 |
| $g_{cv}(-\mathbf K,-\mathbf q)$ | 221 | −151 |

Rows 1 and 2 agree, as (3) requires. Rows 1 and 3 are conjugates, as (1) requires. Rows 2 and 3 are conjugates, as (2) requires. The nonzero imaginary part shows that the band matrix at fixed $\mathbf q$ is not Hermitian.

## What would inversion add?

Let $\Theta$ be inversion times complex conjugation. If it is a symmetry, it preserves $\mathbf k$ and $\mathbf q$, and $\Theta^2=1$. Take $\mathbf k$, $\mathbf k+\mathbf q$ and $\mathbf q$ not equivalent to their negatives, and a nondegenerate phonon. Electron states can then be chosen with $\Theta\psi=\psi$, and the phonon phase with $\Theta\,\Delta_{\mathbf q}H\,\Theta^{-1}=\pm\Delta_{\mathbf q}H$. The plus sign makes every $g_{mn}$ real; the minus sign makes every one imaginary.

**Predict:** make the two sublattices alike, so that $\Theta$ about the midpoint of a $j=0$ bond swaps them. What form does the K-to-K′ matrix take for the plus sign?

In the sublattice basis, $\Theta$ and (3) together require

$$\begin{pmatrix}a&b\\ b&a^*\end{pmatrix},\qquad b\ \text{real}.$$

At $\mathbf K$, the $\Theta$-invariant states are $(1,1)/\sqrt2$ and $(i,-i)/\sqrt2$; at $-\mathbf K$, take their conjugates. The matrix becomes

$$\begin{pmatrix}b+\mathrm{Re}\,a&-\mathrm{Im}\,a\\-\mathrm{Im}\,a&b-\mathrm{Re}\,a\end{pmatrix},$$

which is real.

In the hBN model, $D\neq0$ breaks this inversion. Setting $\theta=0$ still makes the K-to-K′ matrix real, because its two nonzero elements share one phase.